## The Friedel tail of the effective interionic potential

### Premises and conventions

A metal consists of $N$ ions of valence $Z$ at positions $\mathbf R_j$ in a periodic box of fixed volume $V$, together with $NZ$ electrons in their ground state. The volume per ion is $\Omega=V/N$. The derivation rests on these premises:

1. Each ion acts on the electrons through a weak local pseudopotential, and the energy is taken to second order in it.
2. The electrons interact through their mean electrostatic field (Hartree approximation).
3. The unperturbed electrons are free, with mass $m$ and energy $\varepsilon_k=\tfrac12\hbar^2k^2/m$. Sums over states are taken in the limit of a large box, and vanishing denominators are treated as principal values.
4. The ions repel each other as point charges $Ze$.

SI units are used, and $e>0$. Fourier components are defined by $f(\mathbf r)=\sum_{\mathbf q}f_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$. The Coulomb interaction of two electrons has the transform $v_q=e^2/(\varepsilon_0q^2)$.

The bare form factor is the transform of one ion's pseudopotential divided by $\Omega$, so that it is an energy:

$$w_b(q)=-\frac{Z v_q}{\Omega}M(q),\qquad M(0)=1 .$$

Here $M$ is a real, smooth, even function of $q$, bounded together with its first two derivatives. With the structure factor

$$S(\mathbf q)=\frac1N\sum_j e^{-i\mathbf q\cdot\mathbf R_j},$$

the total bare potential has the components $W_{\mathbf q}=S(\mathbf q)\,w_b(q)$. The component $\mathbf q=0$ contributes a term that depends on the volume alone.

The Fermi wave vector and energy satisfy

$$k_F^3=\frac{3\pi^2Z}{\Omega},\qquad E_F=\frac12\,\frac{\hbar^2k_F^2}{m}.$$

### Response of the free electrons

Let $U_{\mathbf q}$ be the potential that the electrons feel. Second-order perturbation theory, with a factor of two for spin, gives the change of the sum of one-electron energies:

$$2\sum_{k<k_F}\sum_{\mathbf q\neq0}\frac{|U_{\mathbf q}|^2}{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}}
=\frac V2\sum_{\mathbf q\ne0}\chi(q)|U_{\mathbf q}|^2,
\qquad
\chi(q)=\frac4V\sum_{k<k_F}\frac1{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}} .$$

Terms in which both states are occupied cancel in pairs, so the final state needs no restriction. First-order perturbation theory for the density gives $n_{\mathbf q}=\chi(q)U_{\mathbf q}$ with the same $\chi$, because the admixtures of $\mathbf k+\mathbf q$ and $\mathbf k-\mathbf q$ contribute equally.

The denominator is $-(\hbar^2/m)(\tfrac12q^2+kq\mu)$, where $\mu$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. Integration over $\mu$ yields

$$\chi(q)=-\frac{m}{\pi^2\hbar^2q}\int_0^{k_F}k\ln\left|\frac{q+2k}{q-2k}\right|dk .$$

Set $x=q/2k_F$ and $y=k/k_F$. An antiderivative of $y\ln|(x+y)/(x-y)|$ is

$$\tfrac12(y^2-x^2)\ln\left|\frac{x+y}{x-y}\right|+xy ,$$

which is continuous at $y=x$ and vanishes at $y=0$. Hence

$$\chi=-\frac{mk_F}{\pi^2\hbar^2}F(x),\qquad
F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .$$

### Screening and the second-order energy

The electrons feel the bare potential plus the field of the induced density, $U_{\mathbf q}=W_{\mathbf q}+v_qn_{\mathbf q}$. Inserting $n_{\mathbf q}=\chi U_{\mathbf q}$ gives

$$U_{\mathbf q}=\frac{W_{\mathbf q}}{\epsilon(q)},\qquad \epsilon(q)=1-v_q\chi(q).$$

The screened form factor is therefore $w(q)=w_b(q)/\epsilon(q)$. With the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$, the dielectric function becomes

$$\epsilon=1+\frac{\eta F(x)}{x^2},\qquad \eta=\frac1{\pi k_Fa_0}.$$

The sum of one-electron energies counts the electron–electron energy twice. One copy, $\frac V2\sum v_q|n_{\mathbf q}|^2$, must be subtracted. The band-structure energy is then

$$U_{bs}=\frac V2\sum_{\mathbf q\ne0}\left(\chi|U_{\mathbf q}|^2-v_q\chi^2|U_{\mathbf q}|^2\right)
=\frac V2\sum_{\mathbf q\ne0}|S(\mathbf q)|^2\,\frac{\chi(q)\,w_b(q)^2}{\epsilon(q)} ,$$

since the bracket equals $\chi\epsilon|U_{\mathbf q}|^2=\chi|W_{\mathbf q}|^2/\epsilon$.

### Transformation into a pair sum

The squared structure factor is a double sum over ions,

$$|S(\mathbf q)|^2=\frac1{N^2}\sum_{i,j}e^{-i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)} .$$

Its terms with $i=j$ do not depend on the arrangement of the ions. The terms with $i\neq j$ carry the prefactor $\tfrac12(V/N^2)=\tfrac12(\Omega^2/V)$. The Coulomb energy of the ions in a uniform compensating background adds $Z^2v_q$ to the transform of each pair interaction, apart from a term fixed by the box. The arrangement-dependent energy is thus

$$E=\frac12\,\frac1V\sum_{i\ne j}\sum_{\mathbf q\ne0}\varphi(q)e^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)},\qquad
\varphi=Z^2v_q+\frac{\Omega^2\chi w_b^2}{\epsilon}.$$

Using $v_q\chi=1-\epsilon$ and the definition of $M$,

$$\varphi(q)=Z^2v_q\left[1-M^2\left(1-\frac1\epsilon\right)\right].$$

As $q\to0$, $F\to1$, so $1/\epsilon$ vanishes as $q^2$; so does $1-M^2$, because $M$ is even and smooth. The bracket therefore cancels the divergence of $v_q$, and $\varphi(0)$ is finite. Restoring the term $\mathbf q=0$ changes $E$ by an amount independent of the arrangement. In the limit of a large box, $E=\frac12\sum_{i\neq j}\Phi(|\mathbf R_i-\mathbf R_j|)$ up to such terms, with

$$\Phi(R)=\int\frac{d^3q}{(2\pi)^3}\varphi(q)e^{i\mathbf q\cdot\mathbf R}
=\frac1{2\pi^2R}\int_0^\infty q\,\varphi(q)\sin(qR)\,dq .$$

In the scaled variables $x=q/2k_F$ and $\lambda=2k_FR$ this reads

$$\Phi(R)=\frac{Z^2e^2}{2\pi^2\varepsilon_0R}\int_0^\infty h(x)\sin(\lambda x)\,dx,\qquad
h(x)=\frac1x\left[1-M^2\left(1-\frac1\epsilon\right)\right]. \tag{1}$$

### The singularity at $q=2k_F$

Separating the logarithm in $F$ gives the identity

$$F(x)=a(x)+b(x)\,u(x),\qquad u=(x-1)\ln|x-1|,$$

$$a=\frac12+\frac{1-x^2}{4x}\ln(1+x),\qquad b=\frac{1+x}{4x}.$$

Both $a$ and $b$ are smooth near $x=1$, where $a=b=\frac12$. Consequently $h$ is a smooth function $H(x,u)$ near $x=1$, $u=0$. Since

$$1-\frac1\epsilon=\frac{\eta F}{x^2+\eta F},$$

differentiation with respect to $F$, followed by multiplication by $b$, gives at this point

$$\frac{\partial H}{\partial u}=-D,\qquad
D=\frac{\eta M^2(2k_F)}{2\,\epsilon^2(2k_F)} ,\qquad \epsilon(2k_F)=1+\frac\eta2. \tag{2}$$

Two powers of $\epsilon$ appear in the denominator. They turn the bare form factor into the screened one in the final result.

### The integral at large distance

The function $h$ is smooth for $0\le x<1$ and for $x>1$. It vanishes at $x=0$ and at infinity, and it is continuous at $x=1$. One integration by parts gives

$$\int_0^\infty h\sin(\lambda x)\,dx=\frac1\lambda\int_0^\infty h'(x)\cos(\lambda x)\,dx .$$

Near $x=1$, $h'=H_x+H_u(\ln|x-1|+1)$, where subscripts denote partial derivatives. Its divergent part is $-D\ln|x-1|$. A comparison function with the same logarithm is

$$L(x)=\ln\left|\frac{x^2-1}{x^2+1}\right| .$$

The difference $L-\ln|x-1|=\ln[(x+1)/(x^2+1)]$ is smooth near $x=1$. Write $h'=-DL+r$.

**The remainder.** Near $x=1$ the least smooth part of $r$ is $(H_u+D)\ln|x-1|$. The factor $H_u+D$ vanishes there at least as fast as a multiple of $|x-1|\,|\ln|x-1||$, so $r$ is continuous and $r'$ grows no faster than $\ln^2|x-1|$, which is integrable. At large $x$, $F$ falls as $x^{-2}$ and $1-1/\epsilon$ as $x^{-4}$. The bounds on $M$ and its derivatives then make $h''$ of order $x^{-3}$, as is $L'$. Thus $r'$ is absolutely integrable on the whole half-line, and

$$\int_0^\infty r\cos(\lambda x)\,dx=-\frac1\lambda\int_0^\infty r'\sin(\lambda x)\,dx=o(\lambda^{-1})$$

by the Riemann–Lebesgue lemma.

**The logarithm.** Integrate $L\cos(\lambda x)$ by parts on both sides of $x=1$, leaving out an interval of half-width $\delta$. The boundary terms at $1\pm\delta$ cancel as $\delta\to0$, because their difference is of order $\delta\ln\delta$. This leaves a principal value:

$$\int_0^\infty L\cos(\lambda x)\,dx=-\frac1\lambda\,\mathrm P\!\!\int_0^\infty\left(\frac{2x}{x^2-1}-\frac{2x}{x^2+1}\right)\sin(\lambda x)\,dx .$$

For $\lambda>0$, closing the contour in the upper half-plane gives

$$\mathrm P\!\!\int_{-\infty}^{\infty}\frac{x\,e^{i\lambda x}}{x^2-1}dx=i\pi\cos\lambda,\qquad
\int_{-\infty}^{\infty}\frac{x\,e^{i\lambda x}}{x^2+1}dx=i\pi e^{-\lambda}.$$

The first integral collects half the residues of the two poles on the real axis; the second collects the full residue at $x=i$. The imaginary parts are twice the corresponding half-line sine integrals, so

$$\int_0^\infty L\cos(\lambda x)\,dx=-\frac\pi\lambda\left(\cos\lambda-e^{-\lambda}\right).$$

Combining the two parts,

$$\int_0^\infty h\sin(\lambda x)\,dx=\frac{\pi D\cos\lambda}{\lambda^2}+o(\lambda^{-2}). \tag{3}$$

### The tail

Insert (3) and (2) into (1), with $1/R=2k_F/\lambda$:

$$\Phi(R)=\frac{Z^2e^2k_F\,\eta\,M^2(2k_F)}{2\pi\varepsilon_0\,\epsilon^2(2k_F)}\,\frac{\cos\lambda}{\lambda^3}+o(\lambda^{-3}). \tag{4}$$

The prefactor can be expressed through the screened form factor

$$w(2k_F)=-\frac{Ze^2M(2k_F)}{4\varepsilon_0\Omega k_F^2\,\epsilon(2k_F)} .$$

Squaring it and using $Z/\Omega=k_F^3/3\pi^2$,

$$\frac{9\pi Z^2w^2(2k_F)}{E_F}
=\frac{Z^2e^4k_F^2M^2(2k_F)}{16\pi^3\varepsilon_0^2\,\epsilon^2(2k_F)\,E_F}
=\frac{Z^2e^2M^2(2k_F)}{2\pi^2\varepsilon_0a_0\,\epsilon^2(2k_F)} .$$

The last step uses the definitions of $E_F$ and $a_0$. Since $k_F\eta=1/(\pi a_0)$, this is the prefactor in (4). Therefore, as $R\to\infty$,

$$\boxed{\;\Phi(R)=\frac{9\pi Z^2|w(2k_F)|^2}{E_F}\,\frac{\cos(2k_FR)}{(2k_FR)^3}+o(R^{-3})\;}$$

The form factor in this result is the screened one, normalised to the volume per ion. The cosine has the period $\pi/k_F$ in $R$. If $w(2k_F)=0$, the term in $R^{-3}$ is absent.

### Numerical illustration: a model lead contact

Consider the interior of a lead contact, modelled with an assumed valence $Z=4$ and an assumed volume per ion $\Omega=30$ Å$^3$. The pseudopotential is assumed to vanish inside a core radius $r_c$ and to equal $-Ze^2/(4\pi\varepsilon_0r)$ outside it. Its transform gives $M(q)=\cos(qr_c)$, which meets the conditions on $M$. The core radius is assumed to be $r_c=0.6$ Å. The results below belong to this model.

The density gives $k_F=1.58$ Å$^{-1}$ and $E_F=9.52$ eV. The period of the cosine is $\pi/k_F=1.99$ Å. At $q=2k_F$ the ingredients are

| Quantity | Value |
|---|---|
| $\eta$ | 0.381 |
| $\epsilon(2k_F)$ | 1.19 |
| $M(2k_F)$ | −0.320 |
| $w(2k_F)$ | 0.649 eV |
| $9\pi Z^2\lvert w(2k_F)\rvert^2/E_F$ | 20.0 eV |

Choose the distance at which $k_FR=\pi n$ with $n=10$, so that the cosine equals one. Then $R=19.9$ Å, and the asymptotic formula gives

$$\Phi_{\rm tail}=\frac{9\pi Z^2|w(2k_F)|^2}{E_F(2\pi n)^3}=0.081\ \text{meV}.$$

For comparison, (1) can be evaluated directly. With $\int_0^\infty\sin(\lambda x)\,dx/x=\pi/2$ it becomes

$$\Phi(R)=\frac{Z^2e^2}{4\pi\varepsilon_0R}\left[1-\frac2\pi\int_0^\infty M^2\left(1-\frac1\epsilon\right)\frac{\sin(\lambda x)}x\,dx\right].$$

Numerical integration up to $x=10$ gives $\Phi=0.080$ meV, which agrees with the tail to within 5 percent. At this separation the model's pair potential is positive.